# Blocking signed weights in fermionic path integrals

## Premises and conventions

Let $X$ run over a finite or countable set of path configurations with real weights $w(X)$ of either sign. Assume

$$A=\sum_X |w(X)|<\infty ,\qquad Z=\sum_X w(X)>0 .$$

If $X$ is sampled with probability $|w(X)|/A$, the mean of $\operatorname{sgn}w(X)$ is the average sign

$$S=\frac{\sum_X w(X)}{\sum_X |w(X)|}=\frac{Z}{A}.$$

Divide the configurations into disjoint blocks $B$ that together contain every $X$ once, and define

$$W_B=\sum_{X\in B}w(X),\qquad A_B=\sum_{X\in B}|w(X)| .$$

Sampling blocks with probability proportional to $|W_B|$ gives the average sign

$$S_{\rm block}=\frac{\sum_B W_B}{\sum_B |W_B|}.$$

**Result.** Blocking leaves $Z$ unchanged, and $S\le S_{\rm block}\le 1$. The equality $S_{\rm block}=S$ holds if and only if no block contains nonzero weights of both signs.

## Proof of the inequality

Absolute convergence permits the sum to be regrouped, so

$$\sum_B W_B=\sum_B\sum_{X\in B}w(X)=\sum_X w(X)=Z .$$

The two average signs therefore share their numerator. To compare the denominators, collect the positive and negative parts of each block:

$$P_B=\sum_{X\in B,\,w>0}w(X),\qquad N_B=\sum_{X\in B,\,w<0}|w(X)| .$$

Then $W_B=P_B-N_B$ and $A_B=P_B+N_B$. If $P_B\ge N_B$, the difference $A_B-|W_B|$ equals $2N_B$; otherwise it equals $2P_B$. In both cases

$$A_B-|W_B|=2\min(P_B,N_B)\ge 0 .$$

Summing over blocks and dividing by $Z>0$ gives

$$\boxed{\;\frac1S-\frac1{S_{\rm block}}=\frac{2}{Z}\sum_B\min(P_B,N_B)\ge 0\;}$$

Since both signs are positive, $S_{\rm block}\ge S$. The right side vanishes exactly when $\min(P_B,N_B)=0$ for every block, which is the stated equality condition. Finally, $Z=|\sum_B W_B|\le\sum_B|W_B|$ gives $S_{\rm block}\le1$.

**Successive levels.** The blocks can be treated as new configurations with weights $W_B$. Grouping them into larger blocks and applying the same proof gives

$$S^{(0)}\le S^{(1)}\le S^{(2)}\le\cdots\le1 .$$

The proof applies when every block at one level is a union of blocks of the preceding level.

## Averages

Let $O(X)$ be an observable estimator with $\sum_X|w(X)O(X)|<\infty$. Its fermionic average is

$$\langle O\rangle=\frac1Z\sum_X w(X)O(X).$$

Define the block numerator $Q_B=\sum_{X\in B}w(X)O(X)$. Where $W_B\ne0$, set $O_B=Q_B/W_B$. Blocks with $W_B=0$ are never sampled, so a further premise is needed: $Q_B=0$ whenever $W_B=0$. Under this premise,

$$\langle O\rangle=\frac{\sum_{W_B\ne0}W_BO_B}{\sum_BW_B}
=\frac{\langle \operatorname{sgn}(W_B)\,O_B\rangle_{|W|}}{\langle\operatorname{sgn}(W_B)\rangle_{|W|}} ,$$

where $\langle\cdot\rangle_{|W|}$ denotes sampling with probability proportional to $|W_B|$. If $O$ is constant on each block, then $Q_B=O_BW_B$ and the premise is satisfied.

## Sub-sampling within a block

Suppose $W_B$ is estimated rather than summed in full. Draw $K$ independent configurations from a normalized probability $q_B(X)$ on $B$, with $q_B(X)>0$ wherever $w(X)\ne0$, and form

$$\widehat W_B=\frac1K\sum_{k=1}^{K}\frac{w(X_k)}{q_B(X_k)} .$$

Let $E_B$ denote the expectation over these draws. Each term has expectation $\sum_{X\in B}w(X)=W_B$, so $E_B[\widehat W_B]=W_B$. The triangle inequality, applied first to the expectation and then to the finite sum, gives

$$|W_B|=|E_B[\widehat W_B]|\le E_B|\widehat W_B|
\le\frac1K\sum_{k=1}^KE_B\left|\frac{w(X_k)}{q_B(X_k)}\right|=A_B .$$

Now treat $(B,X_1,\ldots,X_K)$ as one extended configuration with signed weight $\widehat W_B\prod_kq_B(X_k)$. The sum of these weights is $Z$, and the sum of their absolute values is $\sum_BE_B|\widehat W_B|$. Hence

$$S\le S_K=\frac{Z}{\sum_BE_B|\widehat W_B|}\le S_{\rm block}.$$

For example, take $K=2$, $A_B>0$ and $q_B=|w|/A_B$. With $s=W_B/A_B$, a draw is positive with probability $(1+s)/2$. The estimate has magnitude $A_B$ if the two signs agree and zero if they differ, so

$$E_B|\widehat W_B|=A_B\left[\left(\frac{1+s}{2}\right)^2+\left(\frac{1-s}{2}\right)^2\right]
=A_B\frac{1+s^2}{2}.$$

For an observable that is constant on each block, the sub-sampled numerator is $O_B\widehat W_B$. Its expectation is $O_BW_B$, so the ratio of signed averages again equals $\langle O\rangle$.

## Separate electron and hole determinants

Consider a lattice model of an electron–hole plasma with fixed numbers of spin-polarized electrons and holes. Write its Hamiltonian as $K_e+K_h+V$, where $K_e$ and $K_h$ are one-body hopping operators and $V$ is diagonal in the site occupations. With $\beta=1/(k_BT)$, $P$ time slices and $\tau=\beta/P$, define

$$Z=\operatorname{Tr}\left[\left(e^{-\tau K_e}e^{-\tau K_h}e^{-\tau V}\right)^P\right].$$

By cyclicity, this is the trace of the $P$th power of $e^{-\tau V/2}e^{-\tau(K_e+K_h)}e^{-\tau V/2}$. That operator is positive definite, so $Z>0$.

For one species, let $h$ be the one-particle hopping matrix and $k=e^{-\tau h}$. An ordered set of occupied sites $r=(r_1<\cdots<r_N)$ defines the state $|r\rangle=c^\dagger_{r_1}\cdots c^\dagger_{r_N}|0\rangle$. Since $K|0\rangle=0$ and

$$e^{-\tau K}c_y^\dagger e^{\tau K}=\sum_xk_{xy}c_x^\dagger ,$$

applying $e^{-\tau K}$ to $|r'\rangle$ replaces each creation operator by this sum. Projection on $\langle r|$ keeps the terms whose sites are a permutation of $r$, and reordering the operators supplies the permutation sign:

$$\langle r|e^{-\tau K}|r'\rangle
=\sum_{\sigma}\operatorname{sgn}(\sigma)\prod_i k_{r_{\sigma(i)}r'_i}
=\det[k_{r_ir'_j}]\equiv D_{rr'} .$$

Electrons and holes are distinct species, so their matrix elements multiply. An unblocked configuration consists of the occupied sites and one permutation per species on every slice. Fixing the sites and summing both sets of permutations gives

$$W_B=\prod_{j=0}^{P-1}D^e_{r_jr_{j+1}}D^h_{q_jq_{j+1}}e^{-\tau V(r_j,q_j)} ,$$

with $r_P=r_0$ and $q_P=q_0$. Here $r_j$ and $q_j$ are the electron and hole site sets. Site occupations are constant on these blocks, so their averages are unchanged.

Let all entries of $k$ be positive. Without blocking, absolute values turn each determinant into the permanent $\Pi_{rr'}=\sum_\sigma\prod_i k_{r_{\sigma(i)}r'_i}$. With blocking, they turn it into $|D_{rr'}|$. Three levels follow: no blocking, electron determinants alone, and both determinants. With $\Lambda=e^{-\tau V}$ and element-by-element absolute values, their denominators are

$$\begin{aligned}
A^{(0)}&=\operatorname{Tr}[((\Pi^e\otimes\Pi^h)\Lambda)^P],\\
A^{(1)}&=\operatorname{Tr}[((|D^e|\otimes\Pi^h)\Lambda)^P],\\
A^{(2)}&=\operatorname{Tr}[((|D^e|\otimes|D^h|)\Lambda)^P].
\end{aligned}$$

The common numerator is $Z=\operatorname{Tr}[((D^e\otimes D^h)\Lambda)^P]$. The inequality for successive levels gives $S^{(0)}\le S^{(1)}\le S^{(2)}$, where $S^{(n)}=Z/A^{(n)}$.

## Numerical illustration: four carriers with the dielectric constant of Ge

Take two spin-polarized electrons and two spin-polarized holes on the three corners of an equilateral triangle, with $P=3$. The temperature is 300 K, and the static dielectric constant of Ge is $\varepsilon_r=$ 16.2 (compiled value, Ioffe Institute). The model assumes hopping energies $t_e=$ 40 meV and $t_h=$ 25 meV, a site spacing $d=$ 4 nm and a Coulomb softening length $\ell=$ 2 nm. The resulting signs belong to this model.

**One-particle kernels.** For either species, $h=-tJ_0$, where $J_0$ has zeros on the diagonal and ones elsewhere. Its eigenvalues are $2,-1,-1$. With $x=\tau t$, the diagonal entry $a$ and off-diagonal entry $b$ of $k=e^{xJ_0}$ are

$$a=\frac{e^{2x}+2e^{-x}}3,\qquad b=\frac{e^{2x}-e^{-x}}3 .$$

Both are positive, and $a-b=e^{-x}>0$.

**Determinants and permanents.** In the order $(1,2),(1,3),(2,3)$, the two-by-two minors and permanents give

$$D=(a-b)\begin{pmatrix}a+b&b&-b\\b&a+b&b\\-b&b&a+b\end{pmatrix},$$

$$\Pi=\begin{pmatrix}a^2+b^2&b(a+b)&b(a+b)\\b(a+b)&a^2+b^2&b(a+b)\\b(a+b)&b(a+b)&a^2+b^2\end{pmatrix}.$$

Negative blocks survive the permutation sum. A loop through the three distinct site pairs contributes $-(a-b)^3b^3$ for one species. There are three starting points and two directions, hence six such loops, and

$$\operatorname{Tr}|D|^3-\operatorname{Tr}D^3=12(a-b)^3b^3 .$$

Combining such an electron loop with a hole path that stays on one site pair gives a negative $W_B$. Therefore $S^{(2)}<1$ in this model.

**Interaction.** The electron–hole potential at site separation $r$ is

$$u(r)=-\frac{e^2}{4\pi\varepsilon_0\varepsilon_r\sqrt{r^2+\ell^2}} .$$

Two carriers of one species occupy different corners, so their mutual repulsion is the same in every configuration. Together with the fixed pair-creation energy, it contributes a common factor that cancels in each $S^{(n)}$. If electrons and holes occupy the same site pair, their attraction is $2u(0)+2u(d)$. Otherwise they share one site and the attraction is $u(0)+3u(d)$. The first energy is lower by

$$\Delta=u(d)-u(0)=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r}
\left(\frac1\ell-\frac1{\sqrt{d^2+\ell^2}}\right),$$

which equals 24.6 meV. After removal of the common factor, $\Lambda$ has entry $\lambda=e^{\tau\Delta}=$ 1.37 for equal site pairs and 1 for different ones. The hopping parameters are $x_e=$ 0.516 and $x_h=$ 0.322.

**Average signs.** With the same common factor removed from every trace, $Z=$ 75.0. The three levels give:

| Level | Permutations summed in a block | Denominator $A^{(n)}$ | Average sign $S^{(n)}$ |
|---|---|---:|---:|
| 0 | none | 4120 | 0.0182 |
| 1 | electrons | 280 | 0.268 |
| 2 | electrons and holes | 86.7 | 0.865 |

The signs increase from level to level, as the inequality requires.

**Sampling consequence.** Each sampled sign squares to 1, so its variance is $1-S^2$. For $M$ independent samples, the relative standard error $\delta$ of the mean sign satisfies

$$\delta^2=\frac{1-S^2}{MS^2},\qquad M=\frac{S^{-2}-1}{\delta^2}.$$

At equal $\delta$, the ratio of the sample numbers without blocking and with both determinants is

$$\frac{M^{(0)}}{M^{(2)}}=\frac{(S^{(0)})^{-2}-1}{(S^{(2)})^{-2}-1},$$

which equals 8970 for this model.